**Cylindrical depletion capacitance and the planar Mott-Schottky error**

For an n-type wire of radius $R$, donor density $N$ and permittivity $\kappa$, the program examines $c=\kappa/(2\pi RL)$ in atomic units, where $L=-\ln(a^2/R^2)$ and $a$ is the radius of the neutral core. It asserts that this formula agrees with direct integration of Poisson's equation, and that the tangent of a planar Mott-Schottky plot reads $N(a/R)^2$. It also asserts the small-bending series, the weighted-mean law for a fitted line and the large-radius limit. A finite-volume Poisson-Boltzmann solution is used to assert the force balance, the thermal shift near $kT$ and the exponential capacitance tail beyond full depletion. For $R=50$ nm, $N=10^{18}$ cm⁻³ and bending from 0.2 to 0.8 V, the planar fit to the Poisson-Boltzmann data is 71 % too low. The cylindrical plot recovers $N$ within 0.2 % from the same data. The remaining output gives the planar error against radius and the sizes of effects that the model neglects.

## Program and output

```python
"""Cylindrical depletion layer of an n-type nanowire electrode.

Result under test (atomic units, e = 1, vacuum permittivity = 1/(4 pi)):
  c = kappa/(2 pi R L),  L = -1 - W_{-1}(-(1 - V/Vm)/exp(1)),  Vm = pi N R^2/kappa
and the tangent of a planar Mott-Schottky plot reads N*(a/R)^2 instead of N.
  R wire radius, a radius of the neutral core, N donor density,
  kappa relative permittivity, V band bending, c capacitance per side-wall area,
  Vm bending at full depletion, s = (a/R)^2, L = -ln s.
Independent data come from the full Poisson-Boltzmann equation in the wire.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lambertw, expit, jn_zeros

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
NM = 1e-9 / BOHR                        # bohr in one nm
EV = sc.e / HARTREE                     # hartree in one eV
PERCC = 1e6 * BOHR**3                   # atomic units in one cm^-3
UF = 100 * sc.e**2 / (HARTREE * BOHR**2)  # uF/cm2 in one atomic unit
MVCM = HARTREE / (sc.e * BOHR) / 1e8    # MV/cm in one atomic unit

# Rough values in the regime of a zinc oxide nanowire
KAPPA, R, N = 8.0, 50 * NM, 1e18 * PERCC
TEMP, M_E, M_H, GAP = 298.15, 0.28, 0.6, 3.3 * EV
C_HELM = 10.0 / UF
KT = sc.k * TEMP / HARTREE
VM = np.pi * N * R**2 / KAPPA
DEBYE = np.sqrt(KAPPA * KT / (4 * np.pi * N))
V = np.linspace(0.2, 0.8, 13) * EV


def depletion(bending, radius=R):
    """Return s = (a/R)^2 and capacitance per area from the closed formula."""
    v = bending * KAPPA / (np.pi * N * radius**2)
    L = -1 - lambertw(-(1 - v) / np.e, -1).real
    return np.exp(-L), KAPPA / (2 * np.pi * radius * L)


def g_of(s):
    return 1 - s + s * np.log(s)


def planar_fit(x, c):
    slope, offset = np.polyfit(x, 1 / c**2, 1)
    return 8 * np.pi / (KAPPA * slope), -offset / slope


def cylinder_fit(x, c, radius=R, kappa=KAPPA):
    s = np.exp(-kappa / (2 * np.pi * radius * c))
    slope, offset = np.polyfit(x, g_of(s), 1)
    return kappa / (np.pi * radius**2 * slope), -offset / slope


def core_radius_numeric(bending):
    """Integrate Poisson's equation outward and find the core radius."""
    def excess(a):
        sol = solve_ivp(lambda r, y: [y[1] / r, -4 * np.pi * N * r / KAPPA],
                        (a, R), [0.0, 0.0], rtol=1e-10, atol=1e-14)
        return -sol.y[0, -1] - bending
    return brentq(excess, 1e-3 * R, R * (1 - 1e-9), xtol=1e-9)


def poisson_boltzmann(bending, n=2000):
    """Finite volumes and Newton; returns c, depleted fraction, psi = phi/kT."""
    lam2 = (R / DEBYE)**2
    face = (np.arange(n) + 0.5) / n
    edges = np.concatenate(([0.0], face, [1.0]))
    vol = np.diff(edges**2) / 2
    g = face * n
    left = np.concatenate(([0.0], g[:-1]))
    psi = np.zeros(n + 1)
    psi[-1] = -bending / KT

    def jacobian():
        ab = np.zeros((3, n))
        ab[0, 1:] = g[:-1]
        ab[1] = -(g + left) - lam2 * vol[:-1] * np.exp(psi[:-1])
        ab[2, :-1] = g[:-1]
        return ab

    for _ in range(300):
        flux = g * np.diff(psi)
        res = flux - np.concatenate(([0.0], flux[:-1]))
        res -= lam2 * vol[:-1] * np.expm1(psi[:-1])
        step = solve_banded((1, 1), jacobian(), -res)
        psi[:-1] += step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    rhs = np.zeros(n)
    rhs[-1] = -g[-1]
    response = np.append(solve_banded((1, 1), jacobian(), rhs), 1.0)
    fraction = -2 * np.sum(vol * np.expm1(psi))
    dfraction = 2 * np.sum(vol * np.exp(psi) * response)
    return N * R / (2 * KT) * dfraction, fraction, psi


# Closed formula against direct integration, root finding and differencing
for volts in (0.2, 0.5, 0.8, 1.2):
    b, h = volts * EV, 1e-3 * EV
    a_mid = core_radius_numeric(b)
    a_lo, a_hi = core_radius_numeric(b - h), core_radius_numeric(b + h)
    c_num = N * (a_lo**2 - a_hi**2) / (2 * R) / (2 * h)
    s, c = depletion(b)
    assert abs(a_mid**2 / R**2 / s - 1) < 1e-6
    assert abs(c_num / c - 1) < 1e-4
    tangent = (depletion(b + h)[1]**-2 - depletion(b - h)[1]**-2) / (2 * h)
    assert abs(8 * np.pi / (KAPPA * tangent) / (N * a_mid**2 / R**2) - 1) < 1e-4

# Small-bending series of the apparent density
t = 0.1
assert abs(depletion(VM * t**2 / 2)[0] - (1 - t + t**2 / 6)) < 0.03 * t**3

# Least-squares line as a weighted mean of (R/a)^2
lo, hi = V[0], V[-1]


def weight(x):
    return 6 * (x - lo) * (hi - x) / (hi - lo)**3


mean_inverse = quad(lambda x: weight(x) / depletion(x)[0], lo, hi)[0]
dense = np.linspace(lo, hi, 4001)
n_dense = planar_fit(dense, depletion(dense)[1])[0]
assert abs(N / n_dense / mean_inverse - 1) < 1e-3

# Large-radius limit: the error tends to the mean of 2w/R
big = 2000 * NM
vm_big = np.pi * N * big**2 / KAPPA
mean_t = quad(lambda x: weight(x) * np.sqrt(2 * x / vm_big), lo, hi)[0]
ratio_big = planar_fit(dense, depletion(dense, big)[1])[0] / N
assert abs(ratio_big - (1 - mean_t)) < mean_t**2

# Full Poisson-Boltzmann data
runs = [poisson_boltzmann(b) for b in V]
c_pb = np.array([r[0] for r in runs])
frac = np.array([r[1] for r in runs])
h = 1e-3 * EV
c_diff = N * R / 2 * (poisson_boltzmann(V[6] + h)[1]
                      - poisson_boltzmann(V[6] - h)[1]) / (2 * h)
assert abs(c_diff / c_pb[6] - 1) < 1e-4

# Force balance of the mobile carriers
psi = runs[6][2]
cells = len(psi) - 1
mid = (np.arange(cells) + 0.5) / cells
lam2 = (R / DEBYE)**2
lhs = (lam2 * frac[6] / 2)**2 / 2 + np.sum((np.diff(psi) * cells)**2 / mid) / cells
rhs = lam2 * (psi[0] - psi[-1] - np.exp(psi[0]) + np.exp(psi[-1]))
assert abs(lhs / rhs - 1) < 1e-4

# Thermal shift kT, with a remainder of order kT*Debye/a
core = R * np.sqrt(1 - frac)
remainder = (V - VM * g_of(1 - frac) - KT) / KT
scaled = remainder * core / DEBYE
assert np.all(np.abs(scaled) < 1.5)
c_shift = depletion(V - KT)[1]
worst_c = np.max(np.abs(c_shift / c_pb - 1))
assert worst_c < 0.02

# Exponential tail beyond full depletion
c_tail = poisson_boltzmann(VM + 0.25 * EV)[0]
tail_formula = KAPPA / (2 * np.pi * R) * np.exp(-0.25 * EV / KT)
assert abs(c_tail / tail_formula - 1) < 0.005

# Both analyses on the Poisson-Boltzmann data
n_pl, v_pl = planar_fit(V, c_pb)
n_cy, v_cy = cylinder_fit(V, c_pb)
assert n_pl < 0.5 * N
assert abs(n_cy / N - 1) < 0.03 and abs(v_cy - KT) < 0.01 * EV
assert abs(planar_fit(V, c_shift)[0] / n_pl - 1) < 0.04
c_fine = np.array([poisson_boltzmann(b, 4000)[0] for b in V])
mesh_pl = planar_fit(V, c_fine)[0] / n_pl - 1
mesh_cy = cylinder_fit(V, c_fine)[0] / n_cy - 1
assert max(abs(mesh_pl), abs(mesh_cy)) < 1e-3


def ratio_at(radius):
    return planar_fit(V, depletion(V, radius)[1])[0] / N


r_ten = brentq(lambda r: ratio_at(r) - 0.9, 60 * NM, 5000 * NM)

# Sizes of neglected effects
s_dep, c_dep = depletion(V)
n_dep, v_dep = planar_fit(V, c_dep)
u_tot = V + N * R * (1 - s_dep) / 2 / C_HELM
c_tot = 1 / (1 / c_dep + 1 / C_HELM)
helm_pl = planar_fit(u_tot, c_tot)[0] / n_dep - 1
helm_cy = cylinder_fit(u_tot, c_tot)[0] / N - 1
c_mix = (0.9 * depletion(V, 0.9 * R)[1] + 1.1 * depletion(V, 1.1 * R)[1]) / 2
mix_cy = cylinder_fit(V, c_mix)[0] / N - 1
kap_cy = cylinder_fit(V, c_dep, kappa=1.1 * KAPPA)[0] / N - 1
rad_cy = cylinder_fit(V, c_dep / 1.1, radius=1.1 * R)[0] / N - 1

# Hexagon of unit apothem: harmonic expansion of the full-depletion potential
theta = np.linspace(0, np.pi / 6, 300)
rb = 1 / np.cos(theta)
basis = np.array([(rb / rb.max())**(6 * k) * np.cos(6 * k * theta)
                  for k in range(13)]).T
coef = np.linalg.lstsq(basis, rb**2 / 4, rcond=None)[0]
assert np.max(np.abs(basis @ coef - rb**2 / 4)) < 1e-3
hex_area = 2 * np.sqrt(3)
hex_vm = coef[0] / (hex_area / np.pi / 4)
hex_perimeter = 4 * np.sqrt(3) / (2 * np.sqrt(np.pi * hex_area))

# Fermi-Dirac pressure of the core electrons replaces N*kT
nc = 2 * (M_E * KT / (2 * np.pi))**1.5
nv = 2 * (M_H * KT / (2 * np.pi))**1.5


def density(eta):
    return 2 / np.sqrt(np.pi) * quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 60)[0]


eta = brentq(lambda e: density(e) - N / nc, -10, 5)
pressure = 4 / (3 * np.sqrt(np.pi)) * quad(lambda x: x**1.5 * expit(eta - x), 0, 60)[0]
fermi_shift = KT * (pressure * nc / N - 1)
log_holes = (np.log(nv / N) - (GAP - V[-1] + eta * KT) / KT) / np.log(10)
field = 2 * np.pi * N * R * (1 - s_dep[-1]) / KAPPA
e00 = 0.5 * np.sqrt(4 * np.pi * N / (KAPPA * M_E))
confine = jn_zeros(0, 1)[0]**2 / (2 * M_E * s_dep[-1] * R**2)
donors = N * np.pi * R**2 * 1000 * NM
states = 0.1 * c_dep[6] * EV / (BOHR * 100)**2

print(f"radius R = {R/NM:.1f} nm, kappa = {KAPPA:.1f}")
print(f"true donor density N = {N/PERCC:.3e} cm^-3")
print(f"temperature = {TEMP:.2f} K, kT = {KT/EV:.5f} eV")
print(f"Debye length = {DEBYE/NM:.3f} nm")
print(f"full-depletion bending Vm = {VM/EV:.4f} V")
print("Depletion formula: V (V), a (nm), c (uF/cm2), N_app/N")
for i in (0, 3, 6, 9, 12):
    print(f"  {V[i]/EV:.2f}  {np.sqrt(s_dep[i])*R/NM:.2f}  "
          f"{c_dep[i]*UF:.4f}  {s_dep[i]:.4f}")
print("Poisson-Boltzmann: V (V), c (uF/cm2)")
for i in (0, 6, 12):
    print(f"  {V[i]/EV:.2f}  {c_pb[i]*UF:.4f}")
print(f"largest error of c(V-kT) formula = {100*worst_c:.2f} %")
print(f"(remainder/kT)*(a/Debye): {scaled.min():.3f} to {scaled.max():.3f}")
print(f"c at Vm + 0.25 V = {c_tail*UF:.3e} uF/cm2")
print(f"planar fit, depletion data: N_fit/N = {n_dep/N:.4f}")
print(f"  its apparent flat-band shift = {v_dep/EV:.4f} V")
print(f"weighted mean of (R/a)^2 = {mean_inverse:.4f}")
print(f"planar fit, full data: N_fit = {n_pl/PERCC:.4e} cm^-3")
print(f"  same in angstrom^-3 = {n_pl/PERCC*1e-24:.4e}")
print(f"  error = {100*(n_pl/N-1):.2f} %, zero at {v_pl/EV:.4f} V")
print(f"cylindrical fit, full data: N = {n_cy/PERCC:.4e} cm^-3")
print(f"  error = {100*(n_cy/N-1):.2f} %, zero at {v_cy/EV:.4f} V")
print(f"mesh 2000 to 4000 shift: planar {100*mesh_pl:.1e} %, "
      f"cylindrical {100*mesh_cy:.1e} %")
print("Planar fit against radius: R (nm), N_fit/N")
for r_nm in (50, 75, 100, 200, 500, 1000):
    print(f"  {r_nm}  {ratio_at(r_nm*NM):.4f}")
print(f"radius for 10 % planar error = {r_ten/NM:.1f} nm")
print(f"Helmholtz {C_HELM*UF:.0f} uF/cm2: planar N {100*helm_pl:+.2f} %, "
      f"cylindrical N {100*helm_cy:+.2f} %")
print(f"radii 10 % above/below mean: cylindrical N {100*mix_cy:+.2f} %")
print(f"kappa taken 10 % high, depletion data: cylindrical N {100*kap_cy:+.2f} %")
print(f"R taken 10 % high: cylindrical N {100*rad_cy:+.2f} %")
print(f"hexagon/equal-area circle: Vm {hex_vm:.4f}, perimeter {hex_perimeter:.4f}")
print(f"electron mass {M_E:.2f} m0: degeneracy shift {1000*fermi_shift/EV:.2f} mV")
print(f"gap {GAP/EV:.1f} eV, hole mass {M_H:.1f} m0: "
      f"log10(surface holes/N) = {log_holes:.1f}")
print(f"surface field at 0.8 V = {field*MVCM:.3f} MV/cm")
print(f"tunnelling energy E00 = {1000*e00/EV:.2f} meV, E00/kT = {e00/KT:.3f}")
print(f"hard-wall estimate of core confinement at 0.8 V = {1000*confine/EV:.2f} meV")
print(f"donors per um = {donors:.0f}, fluctuation {100/np.sqrt(donors):.2f} %")
print(f"surface states adding 10 % to c at 0.5 V = {states:.2e} cm^-2 eV^-1")
print("verified")
```

Printed output:

```
radius R = 50.0 nm, kappa = 8.0
true donor density N = 1.000e+18 cm^-3
temperature = 298.15 K, kT = 0.02569 eV
Debye length = 3.370 nm
full-depletion bending Vm = 1.4137 V
Depletion formula: V (V), a (nm), c (uF/cm2), N_app/N
  0.20  35.98  0.4303  0.5177
  0.35  31.02  0.2968  0.3849
  0.50  26.83  0.2275  0.2878
  0.65  23.00  0.1824  0.2116
  0.80  19.35  0.1492  0.1498
Poisson-Boltzmann: V (V), c (uF/cm2)
  0.20  0.4707
  0.50  0.2375
  0.80  0.1544
largest error of c(V-kT) formula = 0.39 %
(remainder/kT)*(a/Debye): 0.771 to 0.782
c at Vm + 0.25 V = 1.684e-05 uF/cm2
planar fit, depletion data: N_fit/N = 0.2737
  its apparent flat-band shift = 0.1655 V
weighted mean of (R/a)^2 = 3.6281
planar fit, full data: N_fit = 2.8854e+17 cm^-3
  same in angstrom^-3 = 2.8854e-07
  error = -71.15 %, zero at 0.1754 V
cylindrical fit, full data: N = 9.9848e+17 cm^-3
  error = -0.15 %, zero at 0.0273 V
mesh 2000 to 4000 shift: planar 5.7e-06 %, cylindrical -1.7e-06 %
Planar fit against radius: R (nm), N_fit/N
  50  0.2737
  75  0.4922
  100  0.6103
  200  0.7985
  500  0.9179
  1000  0.9587
radius for 10 % planar error = 409.6 nm
Helmholtz 10 uF/cm2: planar N +0.21 %, cylindrical N +2.87 %
radii 10 % above/below mean: cylindrical N -0.88 %
kappa taken 10 % high, depletion data: cylindrical N +3.00 %
R taken 10 % high: cylindrical N -17.36 %
hexagon/equal-area circle: Vm 0.9789, perimeter 1.0501
electron mass 0.28 m0: degeneracy shift 1.23 mV
gap 3.3 eV, hole mass 0.6 m0: log10(surface holes/N) = -40.7
surface field at 0.8 V = 0.481 MV/cm
tunnelling energy E00 = 12.41 meV, E00/kT = 0.483
hard-wall estimate of core confinement at 0.8 V = 2.10 meV
donors per um = 7854, fluctuation 1.13 %
surface states adding 10 % to c at 0.5 V = 1.42e+11 cm^-2 eV^-1
verified
```
